\section*{Conductance steps in wires with slow and abrupt width changes}

\section{What is counted}

\textbf{Q.} I measure the conductance of a narrow wire in an electron gas and see steps. What does each step count?

\textbf{A.} Take a wire without disorder, interactions or magnetic field, joined to two reservoirs, at low temperature and small voltage $V$. Far from the narrow part the width is constant, and an electron moves in one of several transverse modes. Consider one mode fed from the left. States in $dk$ number $2\,dk/2\pi$ per unit length, the 2 being for spin, and they move with speed $v=\hbar^{-1}dE/dk$. With transmission probability $T_n$ they carry
\begin{equation}
dI=2e\,v\,\frac{dk}{2\pi}\,T_n=\frac{2e}{h}\,T_n\,dE ,
\end{equation}
because $v\,dk=dE/\hbar$ and $2\pi\hbar=h$. The speed has cancelled. The reservoirs differ in filling over an energy window $eV$; outside it the two currents cancel. Summing over incoming modes,
\begin{equation}
G=\frac{2e^2}{h}\,T(E),\qquad T=\sum_n T_n ,
\end{equation}
where $E$ is the Fermi energy and $T_n$ includes transmission into every outgoing mode. The unit is $2e^2/h=77.48\ \mu$S. A step in $G$ is therefore a mode that begins to get through. A change of mode on the way does not lower $G$ by itself; reflection does.

\section{Slow walls}

\textbf{Q.} The width of my wire changes along its length. Which width decides whether a mode gets through?

\textbf{A.} Let the wire be symmetric, with hard walls at $y=\pm W(x)/2$. At each $x$ there are real, normalized transverse modes $\phi_n(y;x)$ that vanish on the walls, with energies
\begin{equation}
E_n(x)=\frac{\hbar^2\pi^2n^2}{2mW(x)^2}.
\end{equation}
Write $\psi=\sum_m c_m(x)\phi_m(y;x)$, insert it in the Schr\"odinger equation and project on $\phi_n$. The second $x$-derivative acts on both factors, so
\begin{equation}
c_n''+k_n^2c_n+\sum_m\left(2A_{nm}c_m'+B_{nm}c_m\right)=0,
\label{coupled}
\end{equation}
with $k_n^2=2m(E-E_n)/\hbar^2$, $A_{nm}=\langle\phi_n|\partial_x\phi_m\rangle$ and $B_{nm}=\langle\phi_n|\partial_x^2\phi_m\rangle$. Differentiating $\langle\phi_n|\phi_n\rangle=1$ gives $A_{nn}=0$; the moving limits add nothing, since $\phi_n$ vanishes there. The other $A_{nm}$ are proportional to $W'/W$, and the $B_{nm}$ contain $W'^2/W^2$ and $W''/W$. For slow walls we drop them:
\begin{equation}
c_n''+k_n(x)^2c_n=0 .
\label{oned}
\end{equation}

Each mode now moves in one dimension, with $E_n(x)$ as its potential. Transverse confinement costs energy, and that energy is taken from the forward motion. Since $E_n\propto W^{-2}$, the narrowest place is the top of the barrier for every $n$. Apart from tunnelling and reflection above the barrier, mode $n$ passes if $E>E_n(W_{\min})$, that is, if $n<kW_{\min}/\pi$ with $k=\sqrt{2mE}/\hbar$. The number of open modes is
\begin{equation}
N=\left\lfloor kW_{\min}/\pi\right\rfloor .
\end{equation}

\textbf{Q.} But the electron still meets a changing potential. Why is it not reflected a little everywhere?

\textbf{A.} It is, but the small reflections cancel. Drop the index $n$, let $\theta(x)=\int^x k\,dx'$, and split the wave into right- and left-moving parts by the two conditions
\begin{equation}
c=\frac{a e^{i\theta}+b e^{-i\theta}}{\sqrt k},\qquad
c'=i\sqrt k\left(a e^{i\theta}-b e^{-i\theta}\right).
\end{equation}
Differentiating the first and comparing with the second gives
\begin{equation}
a'e^{i\theta}+b'e^{-i\theta}=\frac{k'}{2k}\left(ae^{i\theta}+be^{-i\theta}\right).
\end{equation}
Differentiating the second and using $c''=-k^2c$ gives
\begin{equation}
a'e^{i\theta}-b'e^{-i\theta}=-\frac{k'}{2k}\left(ae^{i\theta}-be^{-i\theta}\right).
\end{equation}
Half the difference of these two lines is $b'=(k'/2k)\,a\,e^{2i\theta}$. No wave arrives from the right, so $b=0$ there. If reflection is weak, $a\simeq1$, and integrating back to the left end gives
\begin{equation}
r\simeq-\int\frac{k'}{2k}\,e^{2i\theta(x)}\,dx .
\label{slow}
\end{equation}
Waves returned from different places differ by the round-trip phase $2\theta$. If $k$ changes smoothly over many radians of that phase, they cancel. If $k$ changes from $k_a$ to $k_b$ within a small fraction of a radian, they add to $r\simeq-\tfrac12\ln(k_b/k_a)$. The local condition for slowness is $|k'|\ll2k^2$: the relative change of $k$ over the distance $1/2k$ must be small.

\section{The edge of a step}

\textbf{Q.} That condition must fail when a mode is just opening, because $k_n$ goes to zero at the neck.

\textbf{A.} It does, and the barrier top needs its own solution. Near the neck let $W=W_0+x^2/2R$, and from here on let $E_n$ without an argument mean its value at $W_0$. Then
\begin{equation}
E_n(x)=E_n\left(1+\frac{x^2}{2RW_0}\right)^{-2}\simeq E_n-\frac{E_n}{RW_0}\,x^2 .
\end{equation}
Setting the last term equal to $-\tfrac12m\omega_n^2x^2$ gives $\omega_n^2=2E_n/(mRW_0)$. With $\hbar^2/m=2E_nW_0^2/(\pi^2n^2)$,
\begin{equation}
\hbar\omega_n=\frac{2}{\pi n}\sqrt{\frac{W_0}{R}}\;E_n .
\end{equation}

Let $\xi=x\sqrt{m\omega_n/\hbar}$ and $\epsilon=(E-E_n)/\hbar\omega_n$. Equation (\ref{oned}) becomes $c''+(\xi^2+2\epsilon)c=0$. At large $\xi$ try $\xi^pe^{i\xi^2/2}$. Its second derivative is $(-\xi^2+i+2ip)$ times itself, to leading orders, so $p=i\epsilon-\tfrac12$. The transmitted wave on the right is $B\,\xi^{i\epsilon-1/2}e^{i\xi^2/2}$. On the left the reflected wave has the same form in $|\xi|$, with coefficient $A$, and the incident wave is $|\xi|^{-i\epsilon-1/2}e^{-i\xi^2/2}$.

To connect $A$ with $B$, go from positive to negative $\xi$ on a large half circle in the upper half plane, $\xi=|\xi|e^{i\alpha}$. For $0<\alpha<\pi/2$ the transmitted form decays, so no growing part is hidden in it. For $\pi/2<\alpha<\pi$ it is the growing form; a decaying part may appear beside it, which becomes the incident wave, but the coefficient of the growing part is unchanged. Hence
\begin{equation}
A=B\,e^{i\pi(i\epsilon-1/2)}=-iB\,e^{-\pi\epsilon}.
\end{equation}
Current conservation, $|A|^2+|B|^2=1$, then gives
\begin{equation}
T_n=|B|^2=\frac{1}{1+e^{-2\pi(E-E_n)/\hbar\omega_n}} .
\label{barrier}
\end{equation}
$T_n$ rises from 0.1 to 0.9 over $\ln 81\,\hbar\omega_n/2\pi$. Compared with the distance to the next step,
\begin{equation}
\frac{\hbar\omega_n}{E_{n+1}-E_n}=\frac{2}{\pi}\,\frac{n}{2n+1}\sqrt{\frac{W_0}{R}}<\frac1\pi\sqrt{\frac{W_0}{R}} .
\end{equation}
A neck whose wall curves gently, $R\gg W_0$, therefore gives sharp steps.

\textbf{Q.} Give me numbers for a wire I could make.

\textbf{A.} Take GaAs with effective mass $0.067\,m_e$, so that $\hbar^2/2m=568.7$ meV\,nm$^2$. Let the wire be 120 nm wide and narrow smoothly to 60 nm and back over $L=600$ nm: $W=120-60\sin^2(\pi x/L)$ in nm. The curvature at the neck gives
\begin{equation}
R=\frac{L^2}{2\pi^2(60\ \mathrm{nm})}=304\ \mathrm{nm}.
\end{equation}
The first threshold is $E_1=568.7\,(\pi/60)^2=1.559$ meV; the second is four times that, $6.236$ meV. Then
\begin{equation}
\hbar\omega_1=\frac2\pi\sqrt{\frac{60}{304}}\;(1.559\ \mathrm{meV})=0.441\ \mathrm{meV},
\end{equation}
and the 10--90\,\% width is $4.394\times0.441/2\pi=0.308$ meV, against a first plateau 4.68 meV long.

A two-dimensional calculation that keeps the mode coupling gives $T=0.894$ at 1.7 meV, where Eq.~(\ref{barrier}) gives 0.88. At 4 meV it gives 1.0000 and at 10 meV 2.0000. Between 1.2 and 12 meV it differs from the sum of separate solutions of Eq.~(\ref{oned}) by at most 0.003 in $T$. The parabolic formula is less accurate, with errors up to 0.04 in $T_1$, since the real neck is not a parabola.

\section{Abrupt walls}

\textbf{Q.} Now suppose the lithography gives me a sudden change of width. What does one jump do?

\textbf{A.} Let the narrow part, width $w$, lie at $x<0$ and the wide part, width $D$, at $x>0$. A wave in the lowest narrow mode $\phi_1$ comes from the left. Neglect the closed modes of the narrow part. At the jump the wave is $(1+r)\phi_1$ in the opening and zero on the exposed wall. On the wide side it is $\sum_mt_m\chi_m e^{iq_mx}$, where $\chi_m$ are the wide modes and $q_m$ is positive or positive imaginary. Projecting the wave on $\chi_m$ over the full width gives
\begin{equation}
t_m=(1+r)\,C_m,\qquad C_m=\langle\phi_1|\chi_m\rangle .
\end{equation}
The slope is continuous in the opening alone, so we project it on $\phi_1$:
\begin{equation}
ik_1(1-r)=\sum_m iq_mC_mt_m=i(1+r)\,g,\qquad g=\sum_mC_m^2q_m .
\end{equation}
Solving for $r$,
\begin{equation}
r=\frac{k_1-g}{k_1+g},\qquad
1-|r|^2=\frac{4k_1\,\mathrm{Re}\,g}{|k_1+g|^2}.
\label{jump}
\end{equation}
The second result follows from $|k_1+g|^2-|k_1-g|^2=4k_1\mathrm{Re}\,g$. The jump is a mismatch between the wavenumber $k_1$ and an average wavenumber $g$ on the other side.

Just above threshold $k_1\to0$, while $g$ stays finite because the lowest wide mode is already moving. Then $1-|r|^2\propto k_1\propto\sqrt{E-E_1}$, and a slow electron is almost fully reflected. The full calculation gives the exponent 0.494 between $10^{-5}$ and $10^{-4}$ meV above threshold.

\textbf{Q.} So an abrupt wire should have no good plateaus at all?

\textbf{A.} It can have them. The mismatch fades as $k_1$ grows. For even modes, with $\alpha=mw/D$ and $m$ odd, the overlap integral of two cosines is
\begin{equation}
C_m=\frac{4}{\pi}\sqrt{\frac wD}\;\frac{\cos(\pi\alpha/2)}{1-\alpha^2}.
\end{equation}
For $w/D=1/2$ this gives $C_1^2=0.721$ and $C_3^2=0.259$. At $E=4$ meV, $k_1=0.0655$, $q_1=0.0797$ and $q_3=0.0294$, all in nm$^{-1}$. These two modes contribute
\begin{equation}
0.721\times0.0797+0.259\times0.0294=0.065\ \mathrm{nm}^{-1}
\end{equation}
to $g$, and the closed wide modes add about $0.003i$ nm$^{-1}$. Thus $g$ is close to $k_1$, and Eq.~(\ref{jump}) gives $|r|^2$ of about $4\times10^{-4}$; keeping the closed modes of the narrow part raises it to $6\times10^{-4}$. At 1.949 meV, which is $1.25E_1$, the full calculation gives $|r|^2=0.095$. The damage is concentrated near the threshold.

\textbf{Q.} My wire has a jump at each end of the narrow part. Do I multiply two transmissions?

\textbf{A.} No, because the wave can bounce between them and interfere with itself. Let the narrow part have length $\ell$, long enough for closed modes to die out inside it. Each round trip multiplies the amplitude by $r^2e^{2ik_1\ell}$, so all paths together give the factor
\begin{equation}
1+r^2e^{2ik_1\ell}+\left(r^2e^{2ik_1\ell}\right)^2+\dots=\frac{1}{1-r^2e^{2ik_1\ell}} .
\end{equation}
The probability of leaving into any wide mode is $1-|r|^2$. By time reversal, entry summed over the incoming wide modes gives the same factor. Therefore
\begin{equation}
T=\frac{(1-|r|^2)^2}{|1-r^2e^{2ik_1\ell}|^2},\qquad
\left(\frac{1-|r|^2}{1+|r|^2}\right)^2\le T\le1 .
\label{double}
\end{equation}
The limits follow because the denominator lies between $(1-|r|^2)^2$ and $(1+|r|^2)^2$. With $|r|^2=0.095$ the lower limit is $(0.905/1.095)^2=0.68$. Averaged over the round-trip phase, $T=(1-|r|^2)/(1+|r|^2)$, which is below one open mode but above the simple product $(1-|r|^2)^2$. If $\ell$ is short, closed modes also tunnel through, and Eq.~(\ref{double}) no longer suffices.

\section{The comparison}

\textbf{Q.} How different are the two wires if I change nothing but the smoothness?

\textbf{A.} Keep both widths and square off the smooth neck at the points where it is 90 nm wide. That gives an abrupt narrow part with $\ell=300$ nm. The transmissions are:
\begin{center}
\begin{tabular}{cccc}
$E$ (meV) & open modes & smooth & abrupt\\
1.7 & 1 & 0.894 & 0.423\\
2.0 & 1 & 0.998 & 0.955\\
2.5 & 1 & 1.000 & 0.948\\
4.0 & 1 & 1.000 & 0.999\\
7.0 & 2 & 1.995 & 1.803\\
10.0 & 2 & 2.000 & 1.994
\end{tabular}
\end{center}
The abrupt column uses 12 transverse modes in the narrow part and 24 in the wide parts; taking more modes lowers its entries by up to 0.002. The smooth column models the wall as a staircase of 120 slices; for a truly smooth wall the entry at 1.7 meV is 0.893. Both wires have the same thresholds, because they have the same narrowest width. The abrupt wire loses transmission mainly in the lower part of each plateau. Its $T$ even falls between 2.0 and 2.5 meV, which is a ripple. From 0.1 meV above $E_1$ up to 5 meV, Eq.~(\ref{double}) follows the full result to about 0.02 in $T$.

Up to 5 meV, the smooth wire stays above $T=0.9$ from 0.15 meV above $E_1$, the abrupt one from 0.73 meV. The missing transmission $1-T$, integrated up to 5 meV, is 0.044 meV for the smooth wire and 0.216 meV for the abrupt one. These integrals start just above $E_1$, by 0.002 and 0.01 meV; the omitted pieces would add at most those same amounts. By either measure the upper side of the step is about five times more blurred.

\textbf{Q.} How long must a taper be to cure a jump?

\textbf{A.} Equation~(\ref{slow}) asks that the relative change of $k$ over the distance $1/2k$ be small, so $1/2k_1$ is the first length to compare with, though it does not settle the matter alone. Take one widening from 60 to 120 nm at $E=1.949$ meV. In the narrow part
\begin{equation}
k_1=\sqrt{\frac{1.949-1.559}{568.7}}\ \mathrm{nm}^{-1}=0.026\ \mathrm{nm}^{-1},
\end{equation}
so $1/2k_1=19$ nm. With smooth tapers of 0, 50, 100, 200 and 400 nm the reflection is 0.095, about 0.045, 0.023, 0.007 and 0.0009. For this energy and this pair of widths, a taper of about ten times $1/2k_1$ brings the reflection below 1\,\%. Closer to threshold the taper must be longer, and by more than the growth of $1/2k_1$, because the same change of width is then a larger relative change of $k$: a taper of ten times $1/2k_1$ still reflects 0.023 at $1.1E_1$ and 0.066 at $1.03E_1$.

\textbf{Q.} And if there are several slow necks?

\textbf{A.} The narrowest still sets the count, provided the modes stay separate between the necks. I took necks of 60 and 72 nm, joined smoothly through a 90 nm region, with 120 nm outside. At 3, 4 and 5 meV, $T=1.0000$. The second threshold of the 72 nm neck is $6.236\,(60/72)^2=4.33$ meV, so at 5 meV that neck alone would pass two modes; the 60 nm neck allows one.

The proviso matters. If the region between the necks is wide enough to hold a higher mode that both necks block, that mode is trapped. Weak coupling to a passing mode of the same parity can then produce narrow resonances, which I have not computed. Beyond a single neck, by contrast, mixing among outgoing modes merely redistributes current that has already passed.

\section{Rough edges and real wires}

\textbf{Q.} My edges are rough, not shaped. Is a long correlation length enough to make them slow?

\textbf{A.} Not by itself. Let the width be $W+\delta W(x)$, with small $\delta W$ and mirror-symmetric edges. To first order $k_n^2$ changes by $2\pi^2n^2\delta W/W^3$. In Eq.~(\ref{coupled}) $A_{nn}=0$ and $B_{nn}=-\langle\partial_x\phi_n|\partial_x\phi_n\rangle$ is of second order, so for reflection of a mode into itself
\begin{equation}
c_n''+k_n^2c_n=-\frac{2\pi^2n^2}{W^3}\,\delta W\,c_n .
\end{equation}
A unit source at $x'$ produces the outgoing wave $e^{ik_n|x-x'|}/2ik_n$. Put $c_n\simeq e^{ik_nx'}$ on the right and look far to the left:
\begin{equation}
|r_n|^2=\left(\frac{\pi^2n^2}{k_nW^3}\right)^2\left|\int\delta W(x)\,e^{2ik_nx}\,dx\right|^2 .
\end{equation}
For bumps 0.5 nm high with Gaussian lengths of 5, 10 and 20 nm on a 60 nm wire at 4 meV, this agrees with the full calculation to within 7\,\% of $|r_1|^2$.

For a rough length $L_r$ much longer than the correlation length $\lambda$, the mean of the squared integral is $L_rS(2k_n)$, where $S(q)$ is the Fourier transform of the width correlation. With rms roughness $\sigma$,
\begin{align}
\sigma^2e^{-x^2/\lambda^2}&:\quad S=\sqrt\pi\,\sigma^2\lambda\,e^{-q^2\lambda^2/4},\\
\sigma^2e^{-|x|/\lambda}&:\quad S=\frac{2\sigma^2\lambda}{1+q^2\lambda^2}.
\end{align}
What counts is the roughness at $q=2k_n$, which can turn the electron round. Take $\sigma=2$ nm, $L_r=1000$ nm and $2k_1=0.131$ nm$^{-1}$. At $\lambda=20$ nm the mean reflections are 0.012 (Gaussian) and 0.010 (exponential). At $\lambda=100$ nm the first-order Gaussian value is negligible, and higher orders would set what remains; the exponential one is still 0.002. An exponentially correlated edge keeps sharp small-scale structure however large $\lambda$ is.

\textbf{Q.} How much of this survives in a real GaAs device?

\textbf{A.} At 4 meV the model has a sheet density of $1.1\times10^{11}$ cm$^{-2}$, toward the low end for such electron gases. With a mobility of $10^6$ cm$^2$/Vs, a rough value for a good sample, the mean free path is 5.5 $\mu$m. The smooth neck is 0.11 of that, so disorder can cost more than the two jumps do in mid-plateau. Real walls are not infinitely hard: walls 300 meV high, with the same mass inside them, lower $E_1$ by 8.6\,\%, to about 1.43 meV. Gate-defined walls are softer still, and their own subband energies must replace $E_n(x)$. Nonparabolicity shifts the energy by less than 1\,\% at 12 meV, and the effective mass by about 1.5\,\%, counting the in-plane energy only; confinement normal to the electron gas raises the mass by roughly another 1\,\%. Interactions are left out and not sized here. Temperature decides how clearly the difference shows: the thermal window has a full width at half maximum of 0.09 meV at 0.3 K, narrower than the 0.73 meV blur of the abrupt wire, but 1.3 meV at 4.2 K, wider than the rounding of the first step in either wire. That step is then rounded mainly by temperature. Higher steps are more blurred to begin with: the abrupt wire stays above $T=1.9$ only from about 1.8 meV above $E_2$, so there the mismatch still matters at 4.2 K. The two wires become harder to tell apart: after thermal averaging their largest difference in $T$ falls from about 0.4 at 0.3 K to about 0.15 at 4.2 K. The numerical output lists the remaining values.

\section*{Calculated quantities}
\begin{verbatim}
effective mass 0.067 m_e; hbar^2/2m = 568.7 meV nm^2
conductance quantum 2e^2/h = 77.48 uS
wide 120 nm, neck 60 nm, smooth length 600 nm
abrupt narrow part 300 nm; neck radius R = 304 nm
neck thresholds E1,E2,E3 = 1.559, 6.236, 14.031 meV
hbar*omega for n=1,2 = 0.441, 0.882 meV
10-90% tunnelling width, n=1: 0.308 meV
E (meV) | open modes | T smooth | T abrupt | G smooth, abrupt (uS)
  1.7 | 1 | 0.8935 | 0.4225 | 69.23, 32.74
  2.0 | 1 | 0.9976 | 0.9545 | 77.29, 73.96
  2.5 | 1 | 1.0000 | 0.9475 | 77.48, 73.41
  4.0 | 1 | 1.0000 | 0.9990 | 77.48, 77.40
  6.5 | 2 | 1.8757 | 1.7673 | 145.33, 136.93
  7.0 | 2 | 1.9953 | 1.8030 | 154.60, 139.70
 10.0 | 2 | 2.0000 | 1.9939 | 154.96, 154.49
stays above 0.9 from E1 + 0.14 (smooth) meV
stays above 0.9 from E1 + 0.73 (abrupt) meV
shortfall E1 to 5 meV: smooth 0.044, abrupt 0.216 meV
deepest abrupt dip beyond E1+0.1 meV: T=0.327 at 1.666 meV
single-jump threshold exponent 0.494
taper reflection at E = 1.949 meV:
  taper   0 nm: R = 0.09478
  taper  50 nm: R = 0.04589
  taper 100 nm: R = 0.02325
  taper 200 nm: R = 0.00700
  taper 400 nm: R = 0.00087
two necks 60 and 72 nm, E=3.0 meV: T=1.0000
two necks 60 and 72 nm, E=4.0 meV: T=1.0000
two necks 60 and 72 nm, E=5.0 meV: T=1.0000
roughness: sigma_W=2 nm, L=1000 nm, E=4.0 meV
k_1 = 0.0655 /nm, 2k_1 = 0.1310 /nm
  xi=20 nm: mean R gaussian 1.24e-02, exponential 9.89e-03
  xi=100 nm: mean R gaussian 7.85e-20, exponential 2.25e-03
max gap, mode matching vs lattice: 0.0032
max gap, smooth 2D vs separate modes: 0.0029
max gap, barrier formula n=1,2: 0.039, 0.019
max gap, jump formula: one 0.0019, two 0.0193
max relative gap, bump formula: 7.0 %
thermal width (FWHM) at 0.3 K: 0.091 meV
thermal width (FWHM) at 4.2 K: 1.276 meV
sheet density at 4.0 meV: 1.12e+11 cm^-2
mean free path at 1e+06 cm2/Vs: 5.52 um
smooth length / mean free path: 0.109
E1 shift for 300 meV walls: -8.6 %
nonparabolicity alpha*E at 12 meV: 0.77 %
\end{verbatim}
